# Solution key: first-order desorption peak and width analysis

**Question.** A monolayer on a gate oxide film desorbs while the wafer is heated at a constant rate. Find the coverage $\theta(T)$ for first-order desorption, the coverage at the peak, the limiting peak width, and estimates of the desorption energy $E$ from peak temperature and width for first and second order. Use two methods.

**Conventions.** $T$ is the absolute temperature, $\beta=dT/dt>0$ the heating rate, $k$ the Boltzmann constant and $E$ the energy per desorption event. The coverage $\theta$ is a fraction of a monolayer, with $\theta\to\theta_0$ as $T\to0$. For order $n=1$ or $2$,

$$r\equiv-\frac{d\theta}{dT}=\frac{\nu}{\beta}\,\theta^n e^{-E/kT},$$

with constant $E>0$ and $\nu>0$. The peak of $r(T)$ lies at $T_p$, $W$ is its full width at half maximum in temperature, and

$$x=\frac{E}{kT_p},\qquad \omega=\frac{W}{T_p},\qquad y=x\,\frac{T-T_p}{T_p}.$$

The generalised exponential integral is $E_2(q)=\int_1^\infty e^{-qs}s^{-2}\,ds$.

## Route A: integrate the rate equation

**A1. Coverage.** For $n=1$, separation of variables gives

$$\ln\frac{\theta}{\theta_0}=-\frac{\nu}{\beta}\int_0^T e^{-E/kT'}\,dT'.$$

The substitution $T'=T/s$ turns the integral into $T\int_1^\infty e^{-Es/kT}s^{-2}ds$. Hence

$$\boxed{\theta=\theta_0\exp\left[-\frac{\nu T}{\beta}E_2\!\left(\frac{E}{kT}\right)\right]}$$

**A2. Peak coverage.** Setting $d\ln r/dT=0$ gives

$$\frac{E}{kT_p^2}=\frac{\nu}{\beta}e^{-x},\qquad\text{so}\qquad \frac{\nu T_p}{\beta}=x e^x .$$

The coverage at the peak is therefore $\theta_p/\theta_0=\exp[-xe^xE_2(x)]$. Shifting the integration variable in $E_2$ by 1 and scaling it by $x$ gives

$$xe^xE_2(x)=\int_0^\infty\frac{e^{-s}}{(1+s/x)^2}\,ds=1-\frac2x+O(x^{-2}).$$

To first order in $1/x$ in the exponent,

$$\boxed{\frac{\theta_p}{\theta_0}\approx\exp\left(-1+\frac2x\right)}$$

**A3. Reduced profiles.** Integrate from $T_p$ instead of from zero, and define

$$J(y)=\int_0^y \exp\left(\frac{s}{1+s/x}\right)ds .$$

For $n=1$ the peak condition gives $\ln(\theta/\theta_p)=-J$. For $n=2$ the peak condition is $2(\nu/\beta)\theta_pe^{-x}=x/T_p$, and integration of $-d\theta/\theta^2$ gives $\theta_p/\theta=1+J/2$. The profiles are

$$n=1:\quad\ln\frac{r}{r_p}=\frac{y}{1+y/x}-J,$$

$$n=2:\quad\ln\frac{r}{r_p}=\frac{y}{1+y/x}-2\ln\left(1+\frac J2\right).$$

At fixed order they contain no parameter except $x$, so $\omega$ is a function of $x$ alone.

**A4. Limiting width.** As $x\to\infty$ at fixed $y$, $J\to e^y-1$. The first-order profile becomes $\exp(y+1-e^y)$, and its half-height points solve

$$e^y-y-1=\ln2 .$$

The roots are −1.46 and 0.985, a distance $\Delta_1=$ 2.45 apart. Since $T-T_p=T_py/x$,

$$\boxed{W\simeq\Delta_1\frac{kT_p^2}{E}\qquad(n=1,\ x\to\infty)}$$

The second-order profile becomes $\operatorname{sech}^2(y/2)$. Its half-height points are $\pm2\ln(1+\sqrt2)$, a distance $\Delta_2=4\ln(1+\sqrt2)=$ 3.53 apart.

**A5. Energy from the width.** Near the peak $J=y+y^2/2+O(y^3)$. Insertion in the two profiles gives

$$n=1:\quad\ln\frac r{r_p}=-\left(\frac12+\frac1x\right)y^2+O(y^3),$$

$$n=2:\quad\ln\frac r{r_p}=-\left(\frac14+\frac1x\right)y^2+O(y^3).$$

In the variable $(T-T_p)/T_p$ the negative second derivative of $\ln r$ at the peak is thus $K_1=x^2+2x$ or $K_2=x^2/2+2x$. For a fixed line shape the width varies as $K_n^{-1/2}$, which suggests the dimensionless products

$$C_1(x)=(x^2+2x)\,\omega^2,\qquad C_2(x)=\left(\frac{x^2}{4}+x\right)\omega^2 .$$

By A4 they tend to $\Delta_1^2=$ 5.98 and $\Delta_2^2/4=$ 3.11 as $x\to\infty$. The Chan-Aris-Weinberg closure replaces them by constants $b_1=$ 5.832 and $b_2=$ 3.117. Completing the square gives $(x+1)^2=1+b_1/\omega^2$ for first order and $(x+2)^2=4(1+b_2/\omega^2)$ for second order. The positive roots are

$$\boxed{E=kT_p\left[-1+\sqrt{1+b_1\left(\frac{T_p}{W}\right)^2}\right]\quad(n=1)}$$

$$\boxed{E=2kT_p\left[-1+\sqrt{1+b_2\left(\frac{T_p}{W}\right)^2}\right]\quad(n=2)}$$

No value of $\nu$ is needed to evaluate them.

## Route B: differential equations for the exponent and the slope

**B1. Coverage.** For $n=1$ try $\theta=\theta_0\exp[-(\nu T/\beta)G(q)]$ with $q=E/kT$. Because $dq/dT=-q/T$, the rate equation requires

$$G-qG'=e^{-q}.$$

Write $G=\int_1^\infty g(s)e^{-qs}ds$. Integration by parts gives

$$-qG'=g(1)e^{-q}+\int_1^\infty\frac{d(sg)}{ds}e^{-qs}\,ds .$$

The equation is satisfied if $g(1)=1$ and $g+d(sg)/ds=0$, that is, $g=s^{-2}$. Hence $G=E_2$. The homogeneous solution $G\propto q$ would add a constant to $TG$, which the condition $\theta\to\theta_0$ as $T\to0$ excludes. This is the coverage law of A1.

**B2. Peak coverage.** By Watson's lemma the Laplace form has an expansion $G=e^{-q}(a_1/q+a_2/q^2+\dots)$ at large $q$, which may be differentiated here because $G'$ is of the same form. Substitution in the equation for $G$ gives $a_1=1$ and $2a_1+a_2=0$, so $a_2=-2$. The condition $d\ln r/dT=0$ gives $\nu T_p/\beta=xe^x$, and therefore

$$\ln\frac{\theta_p}{\theta_0}=-xe^xG(x)=-1+\frac2x+O(x^{-2}).$$

**B3. Slope equation.** For either order let $p=n(\nu/\beta)\theta^{n-1}e^{-E/kT}$. Then $\theta'/\theta=-p/n$, with a prime for $d/dT$, and

$$(\ln r)'=\frac{E}{kT^2}-p,\qquad p'=p\left[\frac{E}{kT^2}-\frac{n-1}{n}p\right].$$

At the peak $p=x/T_p$. With $P=pT_p/x$ the system becomes

$$\frac{d\ln r}{dy}=\frac1{(1+y/x)^2}-P,$$

$$\frac{dP}{dy}=P\left[\frac1{(1+y/x)^2}-\frac{n-1}{n}P\right],\qquad P(0)=1 .$$

**B4. Limiting width.** As $x\to\infty$ the bracketed fraction $1/(1+y/x)^2$ tends to 1. For $n=1$, $P=e^y$, and integration of the slope gives $\ln(r/r_p)=y+1-e^y$. For $n=2$, $P=2e^y/(1+e^y)$, which gives $\ln(r/r_p)=y-2\ln[(1+e^y)/2]$. Setting each equal to $-\ln2$ gives separations $\Delta_1=$ 2.45 and $\Delta_2=$ 3.53. For first order this is $W\simeq\Delta_1kT_p^2/E$.

**B5. Energy from the width.** Differentiate the slope once more and set $y=0$:

$$-\frac{d^2\ln r}{dy^2}=\frac2x+\frac1n,\qquad\text{so}\qquad K_n=\frac{x^2}{n}+2x .$$

The closure $K_n\omega^2=nb_n$ gives $x^2+2nx=n^2b_n/\omega^2$. Its positive root is

$$E=nkT_p\left[-1+\sqrt{1+b_n\left(\frac{T_p}{W}\right)^2}\right],$$

which contains both boxed estimates.

## Check of the constants

Solving the profiles of A3 for their half-height points gives $\omega(x)$ without the closure. The ratio $E_{\rm est}/E$ compares the boxed estimate with the energy put in.

| $x$ | $C_1$ | $E_{\rm est}/E$, $n=1$ | $C_2$ | $E_{\rm est}/E$, $n=2$ |
|---|---|---|---|---|
| 20 | 5.789 | 1.004 | 3.118 | 0.9998 |
| 30 | 5.845 | 0.9988 | 3.112 | 1.001 |
| 40 | 5.877 | 0.9961 | 3.110 | 1.001 |

At these three values of $x$ both estimates return $E$ within 1 percent. The constant $b_1$ lies between the first and last entries for $C_1$, so by continuity it equals $C_1(x)$ at an intermediate $x$.

## Numerical answer for a model layer

Take an assumed energy $E=$ 0.9 eV, an assumed prefactor $\nu=$ 10¹³ s⁻¹ and a heating rate of 2 K/s.

1. The first-order peak condition, written as $x^2e^x=\nu E/(\beta k)$, gives $x=$ 31.6 and $T_p=$ 330.6 K.
2. The coverage law gives $\theta_p/\theta_0=$ 0.390; the expansion gives 0.392.
3. The half-height points of the first-order rate give $W=$ 24.6 K. The limiting formula gives 25.6 K, which is larger.
4. From $T_p$ and $W$ the first-order estimate is $E=$ 0.8985 eV. The limiting formula solved for the energy gives 0.9386 eV, which is farther from the input.
5. With the same $E$, $\nu$ and $\beta$, but second-order desorption from $\theta_0=1$, the peak lies at 330.1 K with a width of 34.7 K. The second-order estimate is $E=$ 0.9008 eV.

## What each route assumes

**Both routes** assume a linear temperature ramp, a single desorption order, no readsorption, and $E$ and $\nu$ independent of coverage and temperature. The peak coverage formula and the limiting width also assume large $x$. The energy estimates replace $C_n(x)$ by a constant; this closure is a premise of both routes.

**Route A** assumes that the rate equation can be separated and integrated. Its coverage law uses the start at $T\to0$. Its reduced profiles use integrals from $T_p$, so they hold for any start below the lower half-height point.

**Route B** assumes a Laplace representation of the exponent, which B1 confirms by constructing it. Its width analysis uses the local slope equation and the peak condition, and does not need the integrated coverage law.